\section*{A ring dressed with Bethe branches}

An $N$-membered ring sits in an otherwise ring-free network. The goal is the Green function of a ring site, first as a sum over $N$ ring modes, then in closed form, and finally in the limit $N\to\infty$. Each \textbf{Predict} marks a place to stop and work out the next step on paper before reading on.

\subsection*{1. Premises and conventions}

The cluster is built as follows.
\begin{itemize}
\item The ring has $N\ge 3$ sites, numbered $n=0,1,\dots,N-1$, with site $N$ identified with site $0$.
\item Every site of the network has $z\ge 3$ neighbours. A ring site has two of them on the ring and $z-2$ outside it.
\item Each outside neighbour is the root of an infinite branch. A branch contains no closed path, and each of its sites has one neighbour towards the ring and $z-1$ neighbours away from it.
\item Each site carries one orbital. The orbitals are orthonormal and their site energy is the zero of energy.
\item Neighbouring orbitals are coupled by the same real hopping energy $V\neq 0$, of either sign.
\end{itemize}
With $\langle ij\rangle$ running once over each neighbour pair, the Hamiltonian is
\begin{equation}
H=V\sum_{\langle ij\rangle}\bigl(|i\rangle\langle j|+|j\rangle\langle i|\bigr).
\label{ham}
\end{equation}
For a normalised state with amplitudes $\phi_i$, the inequality $2|\phi_i||\phi_j|\le|\phi_i|^2+|\phi_j|^2$ gives
\begin{equation}
|\langle\phi|H|\phi\rangle|\le |V|\sum_{\langle ij\rangle}\bigl(|\phi_i|^2+|\phi_j|^2\bigr)=z|V|,
\end{equation}
because each site belongs to $z$ pairs. So $H$ is bounded and self-adjoint. For $\mathrm{Im}\,E>0$ the inverse $(E-H)^{-1}$ therefore exists, and its norm is at most $1/\mathrm{Im}\,E$. The Green function of a ring site and its local density of states are
\begin{equation}
G_N(E)=\langle 0|(E-H)^{-1}|0\rangle,\qquad
\rho_N(E)=-\frac{1}{\pi}\,\mathrm{Im}\,G_N(E+i0),
\label{defs}
\end{equation}
where $E+i0$ means that a real energy is approached from above. The density counts one orbital without spin.

\subsection*{2. What a branch does to the site that holds it}

To find $G_N$, solve $(E-H)\psi=|0\rangle$ and read off $\psi_0$. The unknowns include infinitely many branch amplitudes.

\textbf{Predict.} A branch touches the rest of the network through one bond. On how many outside amplitudes can the solution inside the branch depend?

It depends on one. Let $p$ be the site that holds the branch, $r$ the root of the branch, and $H_b$ the part of $H$ that acts within the branch. There is no source inside the branch, so the equations for its amplitudes $\psi_b$ read
\begin{equation}
(E-H_b)\psi_b=V\psi_p\,|r\rangle .
\end{equation}
The bound of Section 1 holds for $H_b$ too, since no branch site has more than $z$ neighbours. Define $g=\langle r|(E-H_b)^{-1}|r\rangle$. Taking the root component gives
\begin{equation}
\psi_r=Vg\,\psi_p\equiv t\,\psi_p,\qquad t=Vg .
\label{transfer}
\end{equation}
The dimensionless number $t$ is the transfer factor: one step into a branch multiplies the amplitude by $t$.

\textbf{Predict.} Remove the root of a branch. What is left, and what equation for $t$ follows?

What is left is $z-1$ branches, each identical to the original one. Now place a unit source on the root of an isolated branch. The root amplitude is then $g$ by definition, and each of the $z-1$ next sites has amplitude $tg$ by (\ref{transfer}). The equation at the root is
\begin{equation}
Eg-(z-1)V\,t\,g=1 .
\end{equation}
Multiplying by $V$ and using $Vg=t$ turns it into a quadratic equation:
\begin{equation}
(z-1)V\,t^2-E\,t+V=0 .
\label{quad}
\end{equation}
Since $V\ne0$, the value $t=0$ is not a solution. Division by $t$ is therefore allowed and gives
\begin{equation}
E=(z-1)V\,t+\frac{V}{t}.
\label{Eoft}
\end{equation}

\subsection*{3. Choosing the root}

The quadratic has two solutions, and the transfer factor is one of them.

\textbf{Predict.} Which property of $g$, already stated, decides between them?

The bound on the inverse does. Since $|g|\le 1/\mathrm{Im}\,E$, the factor $t=Vg$ must vanish as $\mathrm{Im}\,E\to\infty$. The product of the two solutions of (\ref{quad}) is $1/(z-1)$, so they cannot both vanish. Put
\begin{equation}
w=2\sqrt{z-1}\,|V| .
\end{equation}
The solution that vanishes is
\begin{equation}
t=\frac{E-\sqrt{E^2-w^2}}{2(z-1)V},\qquad
\sqrt{E^2-w^2}\equiv\sqrt{E-w}\,\sqrt{E+w},
\label{t}
\end{equation}
with principal square roots on the right. This product behaves as $E$ at large $|E|$, which makes the numerator vanish there. The two solutions coincide only at $E=\pm w$, which are real energies. Since $g$ is analytic for $\mathrm{Im}\,E>0$, it cannot change from one solution to the other, and (\ref{t}) holds in the whole upper half-plane.

For real $E$ with $|E|<w$, approached from above, $\sqrt{E-w}=i\sqrt{w-E}$. Hence
\begin{equation}
t=\frac{E-is}{2(z-1)V},\qquad s=\sqrt{4(z-1)V^2-E^2}>0 .
\label{tband}
\end{equation}

\textbf{Predict.} How large is $|t|$ inside this energy interval?

From (\ref{tband}),
\begin{equation}
|t|^2=\frac{E^2+s^2}{4(z-1)^2V^2}=\frac{1}{z-1}.
\label{modt}
\end{equation}
Off the real axis $|t|$ is smaller. To see this, suppose $t=e^{i\varphi}/\sqrt{z-1}$ with real $\varphi$. Then (\ref{Eoft}) gives $E=2\sqrt{z-1}\,V\cos\varphi$, a real number. So for $\mathrm{Im}\,E>0$ the modulus never equals $1/\sqrt{z-1}$. It varies continuously and tends to zero far up in the half-plane, so it stays below that value. Approaching the real axis then gives, for all energies considered,
\begin{equation}
0<|t|\le\frac{1}{\sqrt{z-1}}<1 ,
\label{bound}
\end{equation}
where the last inequality uses $z\ge3$.

\subsection*{4. The ring equations}

Return to the ring with its unit source on site $0$. Site $n$ has two ring neighbours and $z-2$ branch roots.

\textbf{Predict.} Write the equation at site $n$ with ring amplitudes alone.

Each branch root contributes $V\,t\,\psi_n$, so
\begin{equation}
\bigl[E-(z-2)Vt\bigr]\psi_n-V(\psi_{n+1}+\psi_{n-1})=\delta_{n0}.
\label{ring}
\end{equation}
The infinite network has been reduced to $N$ equations. The branches enter through the shifted energy
\begin{equation}
a=E-(z-2)Vt .
\label{a}
\end{equation}

\textbf{Predict.} The equations look the same from every ring site except for the source. Which functions of $n$ does the left side reproduce up to a factor?

Plane waves that close on themselves after $N$ steps have this property. With $\theta_k=2\pi k/N$ and $k=0,\dots,N-1$,
\begin{equation}
a\,e^{i\theta_k n}-V\bigl(e^{i\theta_k(n+1)}+e^{i\theta_k(n-1)}\bigr)
=\bigl(a-2\cos(\theta_k)\,V\bigr)\,e^{i\theta_k n}.
\label{wave}
\end{equation}
Before dividing by the factor on the right, check that it cannot vanish. Inserting (\ref{Eoft}) into (\ref{a}) gives
\begin{equation}
a=V\Bigl(t+\frac1t\Bigr),
\label{at}
\end{equation}
in which $z$ no longer appears explicitly. The factor then splits into a product:
\begin{equation}
a-2\cos(\theta_k)\,V=\frac{V}{t}\,\bigl(1-t\,e^{i\theta_k}\bigr)\bigl(1-t\,e^{-i\theta_k}\bigr).
\label{factor}
\end{equation}
By (\ref{bound}), neither bracket can be zero.

The source is also a sum of these waves, because $\delta_{n0}=\frac1N\sum_k e^{i\theta_k n}$ for $n=0,\dots,N-1$. Dividing each wave by its factor solves (\ref{ring}):
\begin{equation}
\psi_n=\frac1N\sum_{k=0}^{N-1}\frac{e^{i\theta_k n}}{a-2\cos(\theta_k)\,V}.
\end{equation}
At $n=0$ this is the Green function of the ring site:
\begin{equation}
\boxed{\;G_N(E)=\frac1N\sum_{k=0}^{N-1}
\frac{1}{E-(z-2)Vt-2\cos(2\pi k/N)\,V}\;}
\label{main}
\end{equation}

\subsection*{5. Doing the sum}

The product form (\ref{factor}) invites a geometric series. Since $|t|<1$,
\begin{equation}
\sum_{m=-\infty}^{\infty}t^{|m|}e^{im\theta}
=\frac{1}{1-te^{i\theta}}+\frac{te^{-i\theta}}{1-te^{-i\theta}}
=\frac{1-t^2}{(1-te^{i\theta})(1-te^{-i\theta})}.
\label{poisson}
\end{equation}
The first fraction collects $m\ge0$ and the second $m\le-1$. In the common numerator the terms $\mp te^{-i\theta}$ cancel. Combining (\ref{factor}) and (\ref{poisson}) gives
\begin{equation}
\frac{1}{a-2\cos(\theta_k)\,V}=\frac{t}{V(1-t^2)}\sum_{m=-\infty}^{\infty}t^{|m|}e^{im\theta_k}.
\end{equation}

\textbf{Predict.} Average this over the $N$ values of $k$. Which $m$ survive?

The average of $e^{2\pi ikm/N}$ over $k$ is $1$ if $m$ is a multiple of $N$ and $0$ otherwise. The surviving terms are $m=jN$ with integer $j$, and they sum to
\begin{equation}
\sum_{j=-\infty}^{\infty}t^{|j|N}=1+\frac{2t^N}{1-t^N}=\frac{1+t^N}{1-t^N}.
\end{equation}
The ring sum therefore has the closed form
\begin{equation}
G_N(E)=\frac{t}{V(1-t^2)}\;\frac{1+t^N}{1-t^N}.
\label{closed}
\end{equation}
The number $j$ counts net turns around the ring, and each turn costs a factor $t^N$.

\textbf{Predict.} Can the ring create a sharp level outside the interval $|E|\le w$?

It cannot. For real $|E|>w$ the square root in (\ref{t}) is real, so $t$ is real. The denominators in (\ref{closed}) are nonzero by (\ref{bound}), so $G_N$ is real and finite there and $\rho_N=0$. Within $|E|\le w$ the boundary value of $G_N$ is continuous, which leaves no room for a sharp level there either. The state $|0\rangle$ is normalised, so its whole spectral weight lies in the continuous density:
\begin{equation}
\int_{-w}^{w}\rho_N(E)\,dE=1 .
\label{norm}
\end{equation}

\subsection*{6. The infinite ring}

\textbf{Predict.} What does an infinitely long ring look like from one of its sites?

Let $N\to\infty$ in (\ref{closed}). By (\ref{bound}), $t^N\to0$, also at real energies, so
\begin{equation}
G_\infty=\frac{t}{V(1-t^2)}=\frac{1}{V/t-Vt}=\frac{1}{E-zVt}.
\label{bethe}
\end{equation}
The last step replaces $V/t$ by $E-(z-1)Vt$ from (\ref{Eoft}). The result is the Green function of a site that holds $z$ branches, since the equation at such a site with a unit source is $E\psi_0-zVt\psi_0=1$. That site belongs to the Bethe lattice, the infinite tree with $z$ neighbours at every site. An infinite ring never closes, so its site sees a tree.

The same limit can be taken in (\ref{main}). The summand is a continuous function of $\theta$, so the average over $k$ becomes an integral:
\begin{equation}
\frac{1}{2\pi}\int_0^{2\pi}\frac{d\theta}{a-2\cos(\theta)\,V}=\frac{t}{V(1-t^2)} .
\end{equation}

The distance from the limit follows from (\ref{closed}) and (\ref{bound}):
\begin{equation}
\left|\frac{G_N}{G_\infty}-1\right|=\left|\frac{2t^N}{1-t^N}\right|
\le\frac{2}{(z-1)^{N/2}-1}.
\label{error}
\end{equation}

Now extract the density for $|E|<w$. Inserting (\ref{tband}) into the denominator of (\ref{bethe}) gives
\begin{equation}
E-zVt=E-\frac{z(E-is)}{2(z-1)}=\frac{(z-2)E+izs}{2(z-1)} .
\end{equation}
For real $x,y$, not both zero, $-\mathrm{Im}\,(x+iy)^{-1}=y/(x^2+y^2)$. Therefore
\begin{equation}
\rho_\infty=\frac{1}{\pi}\,\frac{2(z-1)\,zs}{(z-2)^2E^2+z^2s^2}.
\label{rhoraw}
\end{equation}

\textbf{Predict.} Insert $s^2=4(z-1)V^2-E^2$ into the denominator. Which common factor appears?

The coefficient of $E^2$ is $(z-2)^2-z^2=-4(z-1)$, and the remaining term is $4(z-1)z^2V^2$. The denominator is thus $4(z-1)(z^2V^2-E^2)$, and
\begin{equation}
\boxed{\;\rho_\infty(E)=\frac{z\sqrt{4(z-1)V^2-E^2}}{2\pi\,(z^2V^2-E^2)},\qquad |E|<2\sqrt{z-1}\,|V|\;}
\label{rho}
\end{equation}
The denominator is positive in this interval, because $z^2-4(z-1)=(z-2)^2>0$.

\textbf{Predict.} Reverse the sign of $V$ at fixed $E$. Which rings notice?

By (\ref{t}), $t$ changes sign with $V$. The prefactor $t/[V(1-t^2)]$ is unchanged, and so is $t^N$ for even $N$. For odd $N$ the sign of $t^N$ flips. Even rings and the infinite ring thus have a Green function independent of the sign of $V$, while in an odd ring the correction depends on it.

\subsection*{7. Illustration: rings in a model amorphous silicon network}

Take a model of an amorphous silicon network with one orbital per atom. The coordination $z=4$ and the hopping energy $V=-2$ eV are assumed parameters, so the numbers below belong to the model. The task is to find the local density at $E=2$ eV on a ring of five, six or seven atoms.

The band edges lie at $\pm w=\pm6.93$ eV, so the chosen energy is inside the band. Equation (\ref{tband}) gives $s=6.63$ eV and
\begin{equation}
t=-0.167+0.553\,i,\qquad |t|=0.577 .
\end{equation}
The infinite ring, by (\ref{rho}), has $\rho_\infty=0.07038$ states per eV and atom.

\textbf{Predict.} Do all three rings shift the density in the same direction?

The sum (\ref{main}) with (\ref{defs}) gives:

\begin{center}
\begin{tabular}{cccc}
$N$ & $|t|^N$ & $\rho_N$ (1/eV) & $\rho_N/\rho_\infty$\\ \hline
5 & 0.0642 & 0.06181 & 0.8782\\
6 & 0.0370 & 0.07194 & 1.022\\
7 & 0.0214 & 0.07287 & 1.035
\end{tabular}
\end{center}

They do not. At this energy the five-membered ring lowers the density below the Bethe value, while the six- and seven-membered rings raise it. The modulus of $t^N$ falls with $N$, but its phase turns with $N$ and decides the direction of the shift. With $V=+2$ eV instead, the sign of $t^5$ flips, and the ratio for the five-membered ring becomes 1.138, above one.